# Charge and Heat Equilibration on the Two-Thirds Quantum Hall Edge

## Problem

A quantum Hall bar at filling $2/3$ joins two ideal contacts by two edges of equal length $L$. Each edge has two modes running in opposite directions: mode 1, of conductance $e^2/h$, and mode 2, of conductance $\tfrac13e^2/h$. Electrons tunnel between them at many random points, with total tunnel conductance $g$ per length, in units of $e^2/h$.

Find the two-terminal charge conductance $G(L)$ and heat conductance $K(L)$. How does each approach its long-edge limit, and why do they differ?

Assumptions:

- Each mode has a local voltage and temperature, and takes those of the contact it leaves.
- Different tunnelling points add incoherently.
- The density interaction between the modes is screened out, the bulk is insulating, and no heat reaches the lattice.
- The edge is sharp and spin-polarized and has just these two modes; a smooth GaAs edge can reconstruct into more.
- Bias and temperature difference are small unless stated otherwise.

Currents are in units of $e^2/h$ times voltage. Heat is measured with $\kappa_0=\pi^2k_B^2/(3h)$. On each edge, $x$ runs from 0 to $L$ along mode 1.

For numbers, take a gated GaAs edge with rough typical values: density $1.2\times10^{11}$ cm$^{-2}$ (7.44 T at this filling), temperature 50 mK and $g=0.05$ per µm.

## First estimate by scaling

Follow an excess charge as a random walker. In mode 1 a current $I_1=V_1$ leaks out at rate $g$ per length, so the walker moves forward by $1/g$ on average. In mode 2, $I_2=V_2/3$ leaks at rate $3g$, so it moves back by only $1/(3g)$. One cycle has mean advance $m=2/(3g)$. An exponentially distributed step has a variance equal to its squared mean, so the variance per cycle is $\sigma^2=1/g^2+1/(9g^2)=10/(9g^2)$.

In the diffusion approximation, the chance of moving a distance $L$ against the drift is about $e^{-2mL/\sigma^2}=e^{-1.2gL}$. A long edge therefore transmits charge one way: the edge whose mode 1 leaves the source sits at the source voltage over most of its length and carries $1-\tfrac13=\tfrac23$, while the other carries nothing. At $L=0$ all modes transmit and $G=1+\tfrac13=\tfrac43$. Joining the two limits,

$$G\sim\tfrac23+\tfrac23e^{-1.2gL}.$$

Heat differs because every chiral boson mode carries the same flux at temperature $T$, whatever its charge conductance:

$$J=\int_0^\infty\frac{d\omega}{2\pi}\,\frac{\hbar\omega}{e^{\hbar\omega/k_BT}-1}=\frac{\pi^2k_B^2T^2}{6h}=\frac{\kappa_0T^2}{2}.$$

Forward and backward steps are now equal, so there is no drift. An unbiased walker with step $b$ crosses a long edge with probability of order $b/L$. If tunnelling obeyed the Wiedemann–Franz law, $b=1/g$, and the two edges would give $K\sim2\kappa_0T/(gL)$.

## Exact solution: charge

Current lost by mode 1 enters mode 2, which flows towards $-x$:

$$V_1'=-g(V_1-V_2),\qquad \tfrac13V_2'=-g(V_1-V_2).$$

The net current $V_1-V_2/3$ is constant. Subtracting the equations for $V_1'$ and $V_2'$, the difference $D=V_1-V_2$ obeys

$$D'=(-g+3g)D=2gD,\qquad D=D_0e^{x/\ell},\qquad \ell=\frac1{2g}.$$

Let modes 1 and 2 start at voltages $V_a$ and $V_b$. Since $g\ell=\tfrac12$, integration gives $V_1(x)=V_a-\tfrac12D_0(e^{x/\ell}-1)$. With $\Lambda=L/\ell$, the condition at $x=L$ is

$$V_b=V_1(L)-D(L)=V_a+\tfrac12D_0-\tfrac32D_0e^{\Lambda},$$

$$D_0=\frac{2(V_a-V_b)}{3e^\Lambda-1}.$$

The net current, evaluated at $x=0$ where $V_2=V_a-D_0$, is $I=\tfrac23V_a+\tfrac13D_0$.

On one edge mode 1 leaves the source, so $V_a=V$, $V_b=0$ and

$$\frac{I}{V}=\frac23+\frac{2}{3(3e^\Lambda-1)}=\frac{2e^\Lambda}{3e^\Lambda-1}.$$

On the other edge $V_a=0$ and $V_b=V$. The current along its $x$ is negative, which means towards the drain, with size $\tfrac23V/(3e^\Lambda-1)$. The sum is

$$\boxed{G=\frac23\,\frac{3e^{L/\ell}+1}{3e^{L/\ell}-1}\,\frac{e^2}{h}}$$

For $L\ll\ell$ this gives $G\simeq\tfrac43-L/\ell$. For $L\gg\ell$, it gives $G-\tfrac23\simeq\tfrac49e^{-L/\ell}$.

The voltage difference grows towards the end where mode 1 arrives. On a long edge leaving the source, $V_2(L)=0$ and the conserved current is $\tfrac23V$, so $D(L)=\tfrac23V$. The dissipated power is

$$\int gD^2dx=gD(L)^2\frac{\ell}{2}=\frac{D(L)^2}{4}=\frac{V^2}{9}\quad\text{in units of } e^2/h.$$

It is concentrated within about $\ell$ of that end.

## Exact solution: heat

Let $u=T_1^2$ and $w=T_2^2$. Energy conservation makes the net flux $\tfrac12\kappa_0(u-w)$ constant, whatever the exchange law. The exchange rate follows from tunnelling.

**Spectral density.** Set $k_B=\hbar=e=1$. The electron in mode 2 has a time correlator proportional to $[\pi T/\sinh(\pi Tt)]^3$. At $T=1$, shifting time by half the imaginary thermal period replaces $\sinh$ by $\cosh$. Let $S$ and $S_3$ be the Fourier transforms of $\operatorname{sech}\pi t$ and $\operatorname{sech}^3\pi t$. The identity

$$(\operatorname{sech}\pi t)''=\pi^2(\operatorname{sech}\pi t-2\operatorname{sech}^3\pi t)$$

gives $-E^2S=\pi^2(S-2S_3)$, so $S_3=\tfrac12(1+E^2/\pi^2)S$ with $S=\operatorname{sech}(E/2)$. Undoing the shift multiplies by $e^{E/2}$, and $e^{E/2}/[2\cosh(E/2)]=1-f$ is the empty-state factor. What remains is the density $A_2\propto E^2+\pi^2T^2$. The electron in mode 1 is free, with constant density.

**Charge rate.** Using $\int(-f')dE=1$ and $\int E^2(-f')dE=\pi^2T^2/3$,

$$I_{\rm tun}\propto\int(E^2+\pi^2T^2)[f(E-V)-f(E)]\,dE=\frac{4\pi^2T^2}{3}V+\frac{V^3}{3}.$$

Thus $g\propto T^2$, with relative bias correction $(eV/2\pi k_BT)^2$.

**Heat rate.** Integration by parts, with $\int E^4(-f')dE=7\pi^4T^4/15$, gives

$$\int E(f_1-f_2)dE=\frac{\pi^2}{6}(u-w),\qquad \int E^3(f_1-f_2)dE=\frac{7\pi^4}{60}(u^2-w^2).$$

The density belongs to mode 2, so its temperature is $T_2$:

$$P\propto\int E(E^2+\pi^2w)(f_1-f_2)dE=\frac{\pi^4}{60}(u-w)(7u+17w).$$

For a small difference $\delta T$ this is $\tfrac45\pi^4T^3\delta T$. Dividing by $T\,\delta T$ times the conductance factor $4\pi^2T^2/3$ gives $3\pi^2/5$, which is $9/5$ of the Lorenz value $\pi^2/3$. The heat exchanged per length is therefore $\tfrac95g\kappa_0T\,\delta T$. Since the flux of a mode changes by $\kappa_0T\,dT$,

$$u'=w'=-\frac{u-w}{\ell_h},\qquad \ell_h=\frac{5}{9g}=\frac{10}{9}\ell.$$

Now $D_T=u-w$ is constant and $u$ falls linearly. If modes 1 and 2 start at $T_a$ and $T_b$, then $w(L)=T_a^2-D_TL/\ell_h-D_T=T_b^2$, hence $D_T=(T_a^2-T_b^2)/(1+L/\ell_h)$. Each edge carries $\tfrac12\kappa_0|D_T|\simeq\kappa_0T|T_a-T_b|/(1+L/\ell_h)$, and two edges give

$$\boxed{K=\frac{2\kappa_0T}{1+L/\ell_h}}$$

**Finite temperature difference.** With $\ell_h$ taken at a reference temperature $T_0$, and $w=u-D_T$, the full exchange law reads

$$u'=-\frac{D_T}{\ell_hT_0^2}\,\frac{7u+17w}{24}=-\frac{D_T}{\ell_hT_0^2}\Big(u-\frac{17}{24}D_T\Big).$$

Integrating and using $u(L)=T_b^2+D_T$,

$$T_b^2+\tfrac{7}{24}D_T=\big(T_a^2-\tfrac{17}{24}D_T\big)e^{-D_TL/(\ell_hT_0^2)}.$$

For large $L$, $D_T$ is small and $D_T\simeq(\ell_hT_0^2/L)\ln(T_a^2/T_b^2)$. The $1/L$ law survives. With contacts at 60 and 40 mK and $T_0=50$ mK, the heat current at 100 µm is 0.1899 fW, against 0.1893 fW from the linear law.

## Comparison

For the example $\ell=1/(2\times0.05)=10$ µm and $\ell_h=11.1$ µm.

| $L$ (µm) | $G$ ($e^2/h$) | $K$ ($\kappa_0T$) |
|---|---|---|
| 1 | 1.242 | 1.835 |
| 10 | 0.853 | 1.053 |
| 30 | 0.689 | 0.541 |
| 100 | 0.66669 | 0.200 |
| 300 | 0.66667 | 0.071 |

At 30 µm, $G=26.7$ µS and $K=25.6$ fW/K. As a test, $2^{20}$ incoherent scatterers were combined by summing all multiple reflections between them; at this length they give 0.689167 for $G$, against 0.689168 from the formula, and the same $K$ to four decimals.

For long edges the scaling estimate has the right forms, exponential for charge and $1/L$ for heat, but not the right lengths. The prefactor of its charge tail is also off, $\tfrac23$ instead of $\tfrac49$. Its charge decay rate is $1.2g$ instead of $2g$, a decay length of 17 µm instead of 10 µm. At 30 µm it gives $\tfrac23(1+e^{-1.8})=0.78$, against 0.69. The diffusion approximation fails here because backward travel over many steps is a rare event, governed by the full step distribution and not by its mean and variance alone. If $X$ is the net advance in one cycle, the chance of moving back by $L$ decays as $e^{-\theta L}$, where $\theta>0$ solves $\langle e^{-\theta X}\rangle=1$. For the two exponential steps this reads $(1+\theta/g)(1-\theta/3g)=1$, which gives $\theta=2g$, the exact rate. For heat at 100 µm the estimate is $2/5=0.4$, against 0.2. Most of this factor of two comes from the Wiedemann–Franz assumption: the true exchange is $9/5$ times stronger. The rest is the 1 in $1+L/\ell_h$.

With 1 µV across the 30 µm edge leaving the source, $V_1-V_2$ rises from 0.034 µV at $x=0$ to 0.678 µV at $x=L$, and 87% of the dissipation lies in the last 10 µm. The dissipated 0.0044 fW is 0.4% of the equilibrium mode flux, 1.18 fW. The bias correction to tunnelling is at most 0.14%.

## Where the model fails

**Coulomb coupling.** This omission changes even the power of $T$ in the tunnelling. Write the edge energy density as $\pi\hbar(v_1\rho_1^2+3v_2\rho_2^2+2v_{12}\rho_1\rho_2)$, with $\rho_i=\partial_x\phi_i/2\pi$. Set $\phi_1=\chi_1$ and $\phi_2=\chi_2/\sqrt3$, then mix $\chi_1=a\cosh\theta-b\sinh\theta$ and $\chi_2=b\cosh\theta-a\sinh\theta$. The cross term vanishes when

$$\tanh2\theta=c=\frac{2v_{12}}{\sqrt3(v_1+v_2)}.$$

Tunnelling is described by $e^{i(\phi_1+3\phi_2)}$, and $\phi_1+3\phi_2=\chi_1+\sqrt3\chi_2$. Half the sum of the squared coefficients of $a$ and $b$ is its dimension:

$$\Delta=2\cosh2\theta-\sqrt3\sinh2\theta=\frac{2-\sqrt3c}{\sqrt{1-c^2}},\qquad g\propto T^{2\Delta-2}.$$

For a gate at distance $d=100$ nm, mode spacing $w_0=20$ nm and permittivity 12.9, the interaction of two line charges gives

$$v_{12}=\frac{e^2}{4\pi^2\epsilon_0\epsilon_r\hbar}\ln\frac{2d}{w_0}=1.24\times10^5\ \text{m/s}.$$

The same interaction within each mode gives $v_1=v_0+v_{12}$ and $v_2=v_0+v_{12}/3$. With a rough $v_0=5\times10^4$ m/s, $\Delta$ drops from 2 to 1.265 and the power of $T$ from 2 to 0.53. If tunnelling stays incoherent, cooling to 25 mK would then lengthen $\ell$ from 10 to about 14 µm, not to 40 µm. This scaling cannot continue to the lowest temperatures: for $\Delta<\tfrac32$ the thermal length, proportional to $1/T$, grows faster than $\ell$ on cooling, and tunnelling finally becomes coherent. The factor $9/5$ relied on independent modes, so $\ell_h=\tfrac{10}{9}\ell$ no longer follows. With the correlator exponents of the coupled modes in this example (about 0.26 and 2.26, see below) the factor falls to about 0.5, so for incoherent tunnelling $\ell_h\approx4\ell$.

**Interference.** Between points a distance $x$ apart, the two modes contribute a factor $\cos(E\tau)$ with $\tau=x(1/v_1+1/v_2)/\hbar$. Let $s=\pi k_BT\tau$. Since $\int(-f')\cos(E\tau)dE=s/\sinh s$, weighting by $A_2$ gives the interference term relative to its value at $x=0$:

$$\frac34\Big(1-\frac{d^2}{ds^2}\Big)\frac{s}{\sinh s}=\frac32\,\frac{\sinh s\cosh s-s}{\sinh^3s}\to3e^{-s}.$$

At $x=\ell$ this is $8\times10^{-4}$ for $v_1=v_2=v_0$, so points that far apart add incoherently in the screened model. Points within a few µm of each other still interfere. If their phases are random, this leaves the average $g$ unchanged but makes it vary between samples. Calling the factor above $F(x)$, the relative spread of $g$ averaged over a long edge is $\big[\tfrac1L\int_{-\infty}^{\infty}F^2dx\big]^{1/2}$, about 0.3 at 30 µm. There $G$ varies by about $0.02\,e^2/h$ from sample to sample, so the formulas give the value at the average $g$, not the exact value for a given edge. Because $G$ is convex in $gL$, samples lie somewhat above the formula: at 30 µm their median is about 0.696 and their mean 0.70, against 0.689; at 10 µm the median is about 0.88, against 0.85, with a spread of 0.07. Putting the Coulomb-raised speeds into this formula gives about 0.1 at $x=\ell$, but that is too low, because the formula assumes independent modes. Coulomb coupling also changes the exponents of the two correlators, from 1 and 3 to about 0.26 and 2.26 in the example above. The interference then decays more slowly, and the factor at $x=\ell$ is about 0.4. Incoherent tunnelling is therefore not a safe assumption when the coupling is this strong.

**Bulk conduction.** With the Fermi level in the middle of the gap, carriers are activated across half of it. A rough gap of 1 K (in units of $k_B$) then gives, at 50 mK, an activation factor $e^{-1/(2\times0.05)}=e^{-10}=4.5\times10^{-5}$. If the bulk contributes this fraction of $e^2/h$, it hides the exponential tail of $G$ beyond about 90 µm.

**Lattice cooling.** If each mode loses heat at rate $s_p$ per length to a lattice held at the temperature of the cold contact, the small temperature excesses over the lattice obey

$$T_1'=-(\ell_h^{-1}+s_p)T_1+\ell_h^{-1}T_2,$$

$$T_2'=-\ell_h^{-1}T_1+(\ell_h^{-1}+s_p)T_2.$$

The solutions vary as $e^{\pm qx}$ with $q^2=(\ell_h^{-1}+s_p)^2-\ell_h^{-2}=s_p^2+2s_p/\ell_h$, so the heat reaching the cold contact finally decays exponentially too. The heat leaving the hot contact instead levels off, because the lattice takes up the difference. An assumed cooling power of $60T^5$ fW/µm² (with $T$ in K), over a strip 0.1 µm wide per mode, gives $s_p=4\times10^{-6}$ per µm and $1/q\approx1.2$ mm. At 300 µm it lowers $K$, measured by the heat reaching the cold contact, by about 1%. The sign depends on the lattice temperature: with the lattice midway between the two contacts, that heat rises by about 0.5% instead, and on long edges it levels off rather than decaying.

The algebraic law thus holds for $\ell_h\ll L\ll1/q$. It also needs equal numbers of heat-carrying modes in the two directions: an imbalance would give heat the drift that charge has here. The numerical output follows.

## Computed values

```
Rough inputs: density 1.20e+11 cm^-2, temperature 50 mK
Magnetic field at filling 2/3: 7.44 T
Charge length lc (rough input): 10.0 um
Tunnel conductance per length g: 0.050 e^2/h per um
Tunnel heat/charge ratio over Lorenz value: 1.8000
Heat length lh: 11.11 um; lh/lc = 1.1111
Power of T in tunnel conductance: 2.000
lc at half the temperature: 40.0 um
Conductance units: e^2/h = 38.740 uS, kappa0*T = 47.32 fW/K
L=  0 um: G=1.333333 e^2/h, K=2.0000 kappa0*T
L=  1 um: G=1.242493 e^2/h, K=1.8349 kappa0*T
L=  5 um: G=1.004548 e^2/h, K=1.3793 kappa0*T
L= 10 um: G=0.853021 e^2/h, K=1.0526 kappa0*T
L= 30 um: G=0.689168 e^2/h, K=0.5405 kappa0*T
L=100 um: G=0.666687 e^2/h, K=0.2000 kappa0*T
L=300 um: G=0.666667 e^2/h, K=0.0714 kappa0*T
At L=30 um: G = 26.699 uS, K = 25.58 fW/K
Scatterer chain at 30 um: G=0.689167 e^2/h, K=0.5405 kappa0*T
Chain: decay rate of G-2/3 = 1.0010 per lc (5 to 7 lc)
Chain: power of L in K = -0.9930 (100 to 200 lh)
L=30 um, bias 1.0 uV: V1(L)=0.6779 uV, V2(0)=0.9662 uV
V1-V2 at x=0: 0.0338 uV; at x=L: 0.6779 uV
Share of edge dissipation in last lc: 0.867
60 to 40 mK, L=100 um: heat 0.18988 fW; linear law 0.18929 fW
60 to 40 mK, L=300 um: heat 0.06823 fW; linear law 0.06760 fW
Thermal voltage kB*T/e: 4.309 uV
Largest bias correction to tunnelling: 1.36e-03 (relative)
Joule heat per edge: 0.00444 fW; mode heat flux: 1.183 fW
Rough speed without Coulomb part: 5.0e+04 m/s
Interference length: 1.22 um; with Coulomb speeds 2.92 um
Interference factor at x=lc: 8.03e-04; with Coulomb speeds 0.096
Rough gate distance 100 nm, mode spacing 20 nm, permittivity 12.9
Inter-mode Coulomb speed: 1.24e+05 m/s
Tunnelling dimension: 2.000 screened, 1.265 with Coulomb
Power of T in tunnelling with Coulomb: 0.530
Bulk activation factor, rough gap 1.0 K: 4.54e-05
Length where G-2/3 tail equals this factor: 91.9 um
Rough lattice cooling 60 fW/(um^2 K^5), strip 0.1 um
Lattice leak rate: 3.96e-06 per um; heat decay length 1184 um
K at 300 um with lattice leak: 0.0706 kappa0*T
```
